# Convergence rates of partial-wave increments in second-order pair energies, part 1

(Sections cited here and not found follow in the later parts.)

## 1. The error made with a single rate

An atomic second-order code that expands the first-order pair function in products of orbitals must stop at some angular momentum $L_{\max}$ and estimate the rest. If the last increment $E_L$ is continued with the law $(l+\tfrac12)^{-4}$ for every pair, the estimated remainder is too large by a factor that tends to $5/3$ for triplet pairs and to $7/3$ for singlet pairs of unnatural parity (Section 10). A code that removes the slow convergence by adding a term $c\,r_{12}\Phi$ has a related difficulty. With $c=\tfrac12$ for every pair, the leading increments of the remaining orbital expansion are unchanged in size for a triplet pair, and for an unnatural-parity singlet they are four times larger than with no such term at all. Both errors come from treating all pairs as if the zeroth-order function were nonzero where the electrons meet. The order $m$ to which it vanishes there fixes the coefficient $c_m=1/(2m+2)$ and the rate $(l+\tfrac12)^{-2m-4}$, with $m=0$ for natural-parity singlets, $m=1$ for triplets and $m=2$ for unnatural-parity singlets. These are the Kutzelnigg-Morgan rates.

## 2. Setting and conventions

Hartree atomic units are used. The zeroth-order Hamiltonian is $H_0=h(1)+h(2)$ with $h=-\tfrac12\nabla^2+V(r)$, where $V$ is local, central, smooth for $r>0$ and bounded below by $-Z/r$. The perturbation is $g=1/r_{12}$. For a two-electron ion the substitution $\mathbf r_i\to\mathbf r_i/Z$ turns the Hamiltonian into $Z^2(H_0+g/Z)$ with $V=-1/r$, so that $E=Z^2E_0+ZE_1+E_2+\dots$ and $E_2$ does not depend on $Z$.

The spatial function $\Phi(\mathbf r_1,\mathbf r_2)$ is normalized and satisfies $H_0\Phi=E_0\Phi$ with $E_0<0$. It has total orbital angular momentum $L$, parity $\pi=\pm1$, and is symmetric (singlet) or antisymmetric (triplet) under exchange. It is a finite sum of orbital products, so its orbital angular momenta do not exceed some $l_\Phi$; if $E_0$ is degenerate within the symmetry, $\Phi$ is the proper zeroth-order combination. The parity is natural if $\pi=(-1)^L$ and unnatural otherwise. The first- and second-order equations are

$$(H_0-E_0)\psi_1=-(g-E_1)\Phi,\qquad E_2=\langle\Phi|g-E_1|\psi_1\rangle .$$

Let $\mathcal P_l$ project on all configurations $(l_1,l_2)$ with $\max(l_1,l_2)=l$. These projectors sum to one and commute with $H_0$, because $V$ is central. Since $g$ is a scalar, $g\Phi$ has angular momentum $L$, and the triangle rule restricts the configurations to $|l_1-l_2|\le L$. For $l>l_\Phi$ we have $\mathcal P_l\Phi=0$, the term in $E_1$ drops out, and with $G=(H_0-E_0)^{-1}$ the increment is

$$E_l=\langle g\Phi|\mathcal P_l|\psi_1\rangle=-\langle g\Phi|\mathcal P_lG\,\mathcal P_l|g\Phi\rangle,\qquad \lambda=l+\tfrac12. \tag{1}$$

The inverse exists for large $l$, with a bound that is needed later. For one electron with angular momentum $l_1$, the function $l_1(l_1+1)/(4r^2)-Z/r$ has its minimum $-Z^2/[l_1(l_1+1)]$ at $r=l_1(l_1+1)/(2Z)$. Spend half of each centrifugal term on this estimate and drop the positive radial kinetic energy. Both $l_1$ and $l_2$ are at least $l_-=l-L$, so once $2Z^2/[l_-(l_-+1)]<-E_0$,

$$H_0-E_0\ \ge\ \frac{l_-(l_-+1)}{4}\Big(\frac1{r_1^2}+\frac1{r_2^2}\Big)\ \ge\ \frac{l_-(l_-+1)}{2r_1r_2}\quad\text{on the range of }\mathcal P_l. \tag{2}$$

The last step is the inequality between arithmetic and geometric means. For positive operators $A\ge W$ implies $A^{-1}\le W^{-1}$, so $0<G\le 2r_1r_2/[l_-(l_-+1)]$ on this range. All high increments are therefore negative, even for a doubly excited $\Phi$ whose $E_0$ lies in a continuum of $H_0$ at low $l$.

Centre-of-mass and relative coordinates are $\mathbf R=\tfrac12(\mathbf r_1+\mathbf r_2)$ and $\mathbf r=\mathbf r_1-\mathbf r_2$, with $r=r_{12}$. Then $\nabla_1=\tfrac12\nabla_R+\nabla_r$ and $\nabla_2=\tfrac12\nabla_R-\nabla_r$; the cross terms cancel in the sum of squares, and

$$-\tfrac12\nabla_1^2-\tfrac12\nabla_2^2=-\nabla_r^2-\tfrac14\nabla_R^2 .$$

At each $\mathbf R$ the vector $\mathbf r=(x,y,z)$ is resolved in a local frame with $z$ along $\mathbf R$, and $\boldsymbol\rho=(x,y)$ is its transverse part.

## 3. The order to which $\Phi$ vanishes at coalescence

For $R>0$ the function $\Phi$ is smooth near $\mathbf r=0$ and has the Taylor expansion $\Phi=\sum_nH_n(\mathbf r;\mathbf R)$, with $H_n$ homogeneous of degree $n$ in $\mathbf r$. Let $m$ be the lowest degree with $H_m\not\equiv0$. The degree-zero term $H_0=\Phi(\mathbf R,\mathbf R)$ is a function and is not the Hamiltonian, which appears only as an operator, as in $H_0-E_0$.

Exchange sends $\mathbf r\to-\mathbf r$ at fixed $\mathbf R$. A singlet therefore has only even $n$ and a triplet only odd $n$. In either case $H_{m+1}=0$.

The lowest term is harmonic. The eigenvalue equation reads $\nabla_r^2\Phi=(V_1+V_2-E_0-\tfrac14\nabla_R^2)\Phi$. The right side begins at degree $m$ in $\mathbf r$, while the left side has the term $\nabla_r^2H_m$ of degree $m-2$, which must vanish.

Parity enters through a reflection. At a given $\mathbf R$, any member of the multiplet is a linear combination of the components $\Phi_\Lambda$, $\Lambda=-L,\dots,L$, quantized along $\mathbf R$. A rotation about $z$ leaves $\mathbf R$ fixed, so the Taylor terms of $\Phi_\Lambda$ depend on the azimuth $\varphi$ of $\mathbf r$ as $e^{i\Lambda\varphi}$. A reflection in a plane that contains $z$ is the inversion times a rotation by $180^\circ$ about the normal of the plane. That rotation reverses $z$ and multiplies $\Phi_0$ by $P_L(-1)=(-1)^L$, so the reflection multiplies $\Phi_0$ by $\pi(-1)^L$. Take the plane that contains both $\mathbf R$ and $\mathbf r$: the reflection moves neither electron, hence $\Phi_0=\pi(-1)^L\Phi_0$. For unnatural parity the component $\Lambda=0$ vanishes for all $\mathbf r$.

The monomials are sorted by $\Lambda$ as follows. Degree 0 has $\Lambda=0$ only. Degree 1 has $z$ with $\Lambda=0$ and $x\pm iy$ with $\Lambda=\pm1$. Degree 2 has $z^2$ and $x^2+y^2$ with $\Lambda=0$, $z(x\pm iy)$ with $\Lambda=\pm1$, and $(x\pm iy)^2$ with $\Lambda=\pm2$. This gives three cases.

For a natural-parity singlet nothing forbids $H_0=\Phi(\mathbf R,\mathbf R)$, and $m=0$. For a single configuration $n_al_a\,n_bl_b$ this can be made explicit: on the $z$ axis $Y_{lm}=\delta_{m0}\sqrt{(2l+1)/4\pi}$, so $H_0$ is proportional to $\langle l_a0\,l_b0|L0\rangle$ times the two radial functions, and this coefficient is nonzero exactly when $l_a+l_b+L$ is even and the triangle rule holds.

For a triplet $m=1$ and $H_1=\mathbf a\cdot\mathbf r=\mathbf a_\perp\cdot\boldsymbol\rho+a_\parallel z$. Unnatural parity removes $a_\parallel$ but leaves $\mathbf a_\perp$, so triplets of both parities have $m=1$.

For an unnatural-parity singlet $H_0=0$ by the reflection and $H_1=0$ by exchange, so $m=2$ and

$$H_2=2z\,\mathbf b\cdot\boldsymbol\rho+\alpha(x^2-y^2)+2\beta xy .$$

The terms in $\alpha$ and $\beta$ need $L\ge2$. The coefficients $\mathbf a,\mathbf b,\alpha,\beta$ depend on $\mathbf R$ and may be complex.

These values of $m$ are the generic ones. If the expected term vanishes identically for a special $\Phi$, $m$ is larger by at least two and the convergence is faster. Unnatural-parity singlets need two different shells, both with $l\ge1$: an $s$ orbital forces $L=l_b$, and two electrons in one shell form singlets only for even $L$ with even parity. The program checks, for the five states of Section 13, that all Taylor terms below degree $m$ vanish, that $z^2$ and $x^2+y^2$ are absent for $m=2$, and that $H_0$ does not vanish for the natural-parity singlet $2p3p\ ^1D$.

## 4. The cusp term and the exact remainder

Apply $H_0-E_0$ to $r\Phi$. The factor $r$ commutes with $\nabla_R$ and with $V_1+V_2$. With $\nabla_r r=\mathbf r/r$ and $\nabla_r^2r=2/r$,

$$-\nabla_r^2(r\Phi)=-\frac2r\Phi-\frac2r\,\mathbf r\cdot\nabla_r\Phi-r\nabla_r^2\Phi .$$

The last term joins the others in $r(H_0-E_0)\Phi=0$. Euler's relation $\mathbf r\cdot\nabla_rH_n=nH_n$ then gives

$$(H_0-E_0)\,r\Phi=-2g\,(1+\mathbf r\cdot\nabla_r)\Phi=-\sum_n\frac{2(n+1)H_n}{r}. \tag{3}$$

Write $\psi_1=c\,r\Phi+\chi$. The first-order equation becomes

$$(H_0-E_0)\chi=E_1\Phi-g\tilde\Phi,\qquad\tilde\Phi=\Phi-2c(1+\mathbf r\cdot\nabla_r)\Phi=\sum_n[1-2c(n+1)]H_n. \tag{4}$$

The choice

$$c_m=\frac1{2(m+1)}=\frac12,\ \frac14,\ \frac16\qquad(m=0,1,2)$$

removes the term $n=m$; the term $n=m+1$ is absent; so $\tilde\Phi$ begins at degree $m+2$, with $-\frac{2}{m+1}H_{m+2}$. The operator $\mathbf r\cdot\nabla_r=\tfrac12(\mathbf r_1-\mathbf r_2)\cdot(\nabla_1-\nabla_2)$ is a scalar, is symmetric under exchange, and raises each $l_i$ by at most one, so $\tilde\Phi$ has the symmetry of $\Phi$ and finitely many partial waves. The local content of (3), $c_m\nabla_r^2(rH_m)=H_m/r$ for harmonic $H_m$, is tested symbolically in the program.

Inserting $\psi_1$ in (1), with $\mathcal P_l\chi=-G\mathcal P_lg\tilde\Phi$,

$$E_l=B_l-\langle g\Phi|\mathcal P_lG|g\tilde\Phi\rangle,\qquad B_l=c_m\langle g\Phi|\mathcal P_l|r\Phi\rangle. \tag{5}$$

This is exact for $l>l_\Phi$ and $l$ large enough for (2) to hold; at lower $l$ a doubly excited $\Phi$ can have sectors with an open continuum, such as $(s,d)$ for $2p^2\ ^1D$, where $G$ is not a positive operator. Since $G$ is positive on the range of $\mathcal P_l$ when (2) holds, the Cauchy-Schwarz inequality gives

$$|E_l-B_l|\le\sqrt{|E_l|\,|\tilde E_l|},\qquad\tilde E_l=-\langle g\tilde\Phi|\mathcal P_lG|g\tilde\Phi\rangle. \tag{6}$$

The quantity $B_l$, the cusp estimate, contains no resolvent. It is evaluated below, and $\tilde E_l$ is shown to be smaller than $E_l$ by $\lambda^{-4}$.

## 5. Legendre coefficients of $1/r_{12}$ and $r_{12}$

Let $t=\mathbf n_1\cdot\mathbf n_2$ be the cosine of the angle between the electrons, and $\eta=r_</r_>$. The generating function of the Legendre polynomials gives $g=\sum_kg_kP_k(t)$ with $g_k=\eta^k/r_>$. For $r=\sum_kd_kP_k(t)$ use $r=r^2g$ with $r^2=r_>^2(1+\eta^2-2\eta t)$. The recurrence $(2j+1)tP_j=(j+1)P_{j+1}+jP_{j-1}$ shows that the coefficient of $P_k$ in $tg$ is $\frac{k}{2k-1}g_{k-1}+\frac{k+1}{2k+3}g_{k+1}$. Hence

$$d_k=r_>\Big[\eta^k\Big(1-\frac{2k}{2k-1}\Big)+\eta^{k+2}\Big(1-\frac{2k+2}{2k+3}\Big)\Big]=r_>\Big[\frac{\eta^{k+2}}{2k+3}-\frac{\eta^k}{2k-1}\Big].$$

Introduce $\xi=\ln(r_1/r_2)$, $s=\sqrt{r_1r_2}$ and $\kappa=k+\tfrac12$ (the program calls the logarithm $x$). Then $\eta=e^{-|\xi|}$, $r_>=se^{|\xi|/2}$, and

$$g_k=\frac{e^{-\kappa|\xi|}}{s},\qquad d_k=s\Big[\frac{e^{-(\kappa+1)|\xi|}}{2\kappa+2}-\frac{e^{-(\kappa-1)|\xi|}}{2\kappa-2}\Big]=-s\,e^{-\kappa|\xi|}\,\frac{\kappa\sinh|\xi|+\cosh\xi}{\kappa^2-1}. \tag{7}$$

The last form follows by putting the two terms over $2(\kappa^2-1)$. The program confirms (7) by quadrature for $k=5$. Both kernels are confined to $|\xi|\sim1/\kappa$, and there $d_k/s$ is smaller than $sg_k$ by $\kappa^{-2}$.

The map $(\ln s,\xi)\to(\ln r_1,\ln r_2)=(\ln s+\xi/2,\ln s-\xi/2)$ has unit Jacobian, so $dr_1dr_2=s\,ds\,d\xi$ and $r_1^2r_2^2\,dr_1dr_2=s^5ds\,d\xi$.

The Fourier transform of $e^{-a|\xi|}$ in $\xi$ is $2a/D_a$ with $D_a=q^2+a^2$. From (7),

$$\frac{sg_k}{2\kappa}\to\frac1{D_\kappa},\qquad\frac{d_k}{2\kappa s}\to\frac1{2\kappa}\Big[\frac1{D_{\kappa+1}}-\frac1{D_{\kappa-1}}\Big]=-\frac{2}{D_{\kappa+1}D_{\kappa-1}}, \tag{8}$$

because $D_{\kappa+1}-D_{\kappa-1}=4\kappa$. The integrals $I_a=\int_{-\infty}^\infty(1+q^2)^{-a}dq$ are needed repeatedly. Integrating $\frac{d}{dq}[q(1+q^2)^{-a}]=(1-2a)(1+q^2)^{-a}+2a(1+q^2)^{-a-1}$ over the line gives $I_{a+1}=I_a(2a-1)/(2a)$, and from $I_1=\pi$,

$$I_3=\frac{3\pi}8,\quad I_4=\frac{5\pi}{16},\quad I_5=\frac{35\pi}{128},\quad I_6=\frac{63\pi}{256},\quad I_7=\frac{231\pi}{1024}.$$

Also $\int q^2(1+q^2)^{-a}dq=I_{a-1}-I_a$, so $I_4-I_5=5\pi/128$ and $I_6-I_7=21\pi/1024$.

## 6. S states from two $s$ orbitals

Here $\Phi=f(r_1,r_2)$, real. Only $l_1=l_2=l$ occurs, and by the addition theorem the angular function is $P_l(t)$, with $\int d\Omega_1d\Omega_2P_l^2=4\pi\cdot2\pi\cdot\frac{2}{2l+1}=16\pi^2/(2\lambda)$. Thus $\mathcal P_lg\Phi=fg_lP_l$, $\mathcal P_lr\Phi=fd_lP_l$, and

$$B_l=c_m\int_{-\infty}^\infty d\xi\,\Psi(\xi)\,\frac{g_ld_l}{2\lambda},\qquad\Psi(\xi)=16\pi^2\int_0^\infty s^5f^2ds .$$

The product $g_ld_l=e^{-(2\lambda+1)|\xi|}/(2\lambda+2)-e^{-(2\lambda-1)|\xi|}/(2\lambda-2)$ does not depend on $s$. The function $\Psi$ is even, because $f^2$ is symmetric, and it is smooth and bounded for bound orbitals. Watson's lemma then allows the Taylor series $\Psi=\sum_n\Psi_n\xi^{2n}$ to be integrated term by term as an asymptotic series, $B_l\sim c_m\sum_n\Psi_n\mu_n$. With $\int\xi^{2n}e^{-a|\xi|}d\xi=2(2n)!/a^{2n+1}$,

$$\mu_n=\frac{(2n)!}{\lambda}\,[A_n(\lambda)-A_n(-\lambda)],\qquad A_n(\lambda)=\frac1{(2\lambda+2)(2\lambda+1)^{2n+1}},$$

where $A_n(-\lambda)=1/[(2\lambda-2)(2\lambda-1)^{2n+1}]$ because the two signs cancel. The bracket is odd in $\lambda$, so $\mu_n$ is an even rational function and its expansion runs in powers of $\lambda^{-2}$. From $A_n=(2\lambda)^{-2n-2}[1-\frac1\lambda-\frac{2n+1}{2\lambda}+\dots]$ the bracket is $-(2\lambda)^{-2n-2}(2n+3)/\lambda$ at leading order, and

$$\mu_n=-\frac{(2n)!\,(2n+3)}{2^{2n+2}\lambda^{2n+4}}\,[1+O(\lambda^{-2})],\qquad\mu_0\to-\frac3{4\lambda^4},\quad\mu_1\to-\frac5{8\lambda^6}.$$

For $n=0$ the numerator is $(2\lambda-2)(2\lambda-1)-(2\lambda+2)(2\lambda+1)=-12\lambda$, so exactly $\mu_0=-3/[(\lambda^2-1)(4\lambda^2-1)]$.

For the singlet, $\Psi_0=16\pi^2\int R^5f(R,R)^2dR$ and $c_0=\tfrac12$:

$$B_l\to-\frac{6\pi^2}{\lambda^4}\int R^5f^2dR=-\frac{3\pi}{2\lambda^4}\int d^3R\,R^3|H_0|^2. \tag{9}$$

For the triplet, $f$ is antisymmetric, so $\partial_2f=-\partial_1f$ on the diagonal and $f\approx a_\parallel(r_1-r_2)$ with $a_\parallel=\partial_1f(R,R)$. Since $r_{1,2}=R\pm z/2$ to first order, this is $H_1=a_\parallel z$. With $r_1-r_2=2s\sinh(\xi/2)\approx s\xi$ one has $\Psi_0=0$, $\Psi_1=16\pi^2\int R^7a_\parallel^2dR$, and with $c_1=\tfrac14$

$$B_l\to-\frac{5\pi^2}{2\lambda^6}\int R^7a_\parallel^2dR=-\frac{5\pi}{8\lambda^6}\int d^3R\,R^5|a_\parallel|^2. \tag{10}$$

The two extra powers of $1/\lambda$ arise because the kernels sample $f^2\propto\xi^2$ over the width $\xi\sim1/\lambda$.

The remainder is bounded as follows. On $f(r_1,r_2)$,

$$\mathbf r\cdot\nabla_rf=\tfrac12[(r_1-r_2t)\partial_1f+(r_2-r_1t)\partial_2f], \tag{11}$$

and $t=(r_1^2+r_2^2-r^2)/(2r_1r_2)$, so $\tilde\Phi=A(r_1,r_2)+B(r_1,r_2)\,r^2$. The function $B$ has the exchange symmetry of $f$, hence $B=O(\xi^m)$. At $t=1$, $r^2=(r_1-r_2)^2$ and $\tilde\Phi=O(\xi^{m+2})$, hence $A=O(\xi^{m+2})$. The coefficient of $P_l$ in $g\tilde\Phi=gA+rB$ is $g_lA+d_lB$. By (7), the squares of both terms integrate over $\xi$ to $O(\lambda^{-2m-5})$. The angular norm gives $1/\lambda$ and the bound (2) gives $2s^2/[l(l+1)]$, so $\tilde E_l=O(\lambda^{-2m-8})$. The same count for $g_lf$ gives $E_l=O(\lambda^{-2m-4})$, and (6) gives $E_l-B_l=O(\lambda^{-2m-6})$. Equations (9) and (10) therefore hold for $E_l$ with a relative error $O(\lambda^{-2})$.

For S states built from two $s$ orbitals, the leading increments fall as $\lambda^{-4}$ for singlets and $\lambda^{-6}$ for triplets, with a relative error $O(\lambda^{-2})$. Still to come are the even-parity P states, general $L$ with its constants, the consequences for truncation, and the numerical test.
